# Hartree-Fock exchange and Kohn-Sham exact exchange are different numbers: test program

```python
# Result under test: Hartree-Fock (HF) and exchange-only Kohn-Sham theory (EXX)
# evaluate the same exchange expression, but with different occupied orbitals.
# For neon E_EXX - E_HF is about 1.7 mHa; for helium the two energies coincide.
# Symbols (Hartree atomic units): u = r*R(r) radial orbital, f = shell occupation,
# T = kinetic, Vne = nuclear attraction, J = Hartree, Ex = Fock exchange energy.
# EXX orbitals are eigenfunctions of one local potential, optimized for the energy.
import numpy as np
from numpy.polynomial import legendre
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.special import eval_genlaguerre, gammaln
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf

# ---------- radial grid: Gauss-Legendre nodes in elements ----------
n_elem, n_node, r_max = 30, 14, 40.0
x_ref, w_ref = legendre.leggauss(n_node)
P = legendre.legvander(x_ref, n_node)
lower = np.hstack([-np.ones((n_node, 1)), P[:, :n_node - 1]])
cum_ref = 0.5 * (P[:, 1:] - lower) @ P[:, :n_node].T * w_ref
edges = r_max * (np.arange(n_elem + 1) / n_elem) ** 2
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (1 + x_ref)).ravel()
w = (half[:, None] * w_ref).ravel()
cumulative = np.zeros((r.size, r.size))      # integral from 0 to each node
for e in range(n_elem):
    s = slice(e * n_node, (e + 1) * n_node)
    cumulative[s, :e * n_node] = w[:e * n_node]
    cumulative[s, s] = half[e] * cum_ref

# weighted multipole kernels r_<^k / r_>^(k+1)
kernel = {}
for k in range(3):
    inner = cumulative * r[None, :] ** k / r[:, None] ** (k + 1)
    outer = (w[None, :] - cumulative) * r[:, None] ** k / r[None, :] ** (k + 1)
    kernel[k] = w[:, None] * (inner + outer)

# ---------- orthonormal Laguerre basis for s and p orbitals ----------
n_basis, scale = 32, 7.5
basis, kinetic = {}, {}
x = scale * r
for l in (0, 1):
    a = 2 * l + 2
    values, slopes = [], []
    for n in range(n_basis):
        norm = np.exp(0.5 * (np.log(scale) + gammaln(n + 1) - gammaln(n + a + 1)))
        lag = eval_genlaguerre(n, a, x)
        dlag = -eval_genlaguerre(n - 1, a + 1, x) if n > 0 else np.zeros_like(x)
        env = norm * x ** l * np.exp(-x / 2)
        values.append(env * x * lag)
        slopes.append(scale * env * ((l + 1 - x / 2) * lag + x * dlag))
    B, D = np.array(values).T, np.array(slopes).T
    basis[l] = B
    kinetic[l] = 0.5 * (D.T @ (w[:, None] * D)
                        + l * (l + 1) * B.T @ ((w / r**2)[:, None] * B))
    assert np.max(np.abs(B.T @ (w[:, None] * B) - np.eye(n_basis))) < 1e-8

angular = {(p, q): [(k, float(wigner_3j(p, k, q, 0, 0, 0)) ** 2)
                    for k in range(abs(p - q), p + q + 1, 2)]
           for p in (0, 1) for q in (0, 1)}


def radial(coefs, shells):
    return [basis[l] @ c for c, (l, n, f) in zip(coefs, shells)]


def density(coefs, shells):
    return sum(f * u**2 for u, (l, n, f) in zip(radial(coefs, shells), shells))


def components(coefs, shells, Z):
    """Return the array T, Vne, J, Ex for any set of occupied orbitals."""
    us, rho = radial(coefs, shells), density(coefs, shells)
    T = sum(f * c @ kinetic[l] @ c for c, (l, n, f) in zip(coefs, shells))
    Ex = 0.0
    for ui, (li, ni, fi) in zip(us, shells):
        for uj, (lj, nj, fj) in zip(us, shells):
            for k, c2 in angular[li, lj]:
                Ex -= 0.25 * fi * fj * c2 * (ui * uj) @ kernel[k] @ (ui * uj)
    return np.array([T, -Z * np.sum(w * rho / r), 0.5 * rho @ kernel[0] @ rho, Ex])


def local_hamiltonian(v):
    return {l: kinetic[l] + basis[l].T @ ((w * v)[:, None] * basis[l])
            for l in (0, 1)}


def fock(coefs, shells, Z):
    rho = density(coefs, shells)
    F = local_hamiltonian(-Z / r + (kernel[0] @ rho) / w)
    for u, (lj, nj, fj) in zip(radial(coefs, shells), shells):
        for l in (0, 1):
            pair = u[:, None] * basis[l]
            for k, c2 in angular[l, lj]:
                F[l] = F[l] - 0.5 * fj * c2 * pair.T @ (kernel[k] @ pair)
    return {l: 0.5 * (F[l] + F[l].T) for l in F}


def solve(H, shells):
    eig = {l: eigh(H[l]) for l in H}
    return eig, [eig[l][1][:, n] for l, n, f in shells]


def hartree_fock(shells, Z, v_start):
    F = local_hamiltonian(v_start)
    for cycle in range(250):
        eig, coefs = solve(F, shells)
        new = fock(coefs, shells, Z)
        change = max(np.max(np.abs(new[l] - F[l])) for l in F)
        if change < 1e-9:
            break
        F = {l: 0.5 * (F[l] + new[l]) for l in F}
    assert change < 1e-9
    return eig, coefs


def excitations(eig, coefs, shells):
    """Yield l, f, orbital, virtual orbitals and positive energy gaps."""
    for c, (l, n, f) in zip(coefs, shells):
        n_occ = sum(1 for s in shells if s[0] == l)
        energy, vectors = eig[l]
        yield l, f, c, vectors[:, n_occ:], energy[n_occ:] - energy[n]


def probe_elements(l, c, virtuals, probes):
    weighted = (w * (basis[l] @ c))[:, None] * probes
    return virtuals.T @ (basis[l].T @ weighted)


def exx_energy(b, v0, probes, shells, Z):
    """Energy of the determinant of a local potential, and its gradient."""
    eig, coefs = solve(local_hamiltonian(v0 + probes @ b), shells)
    F, grad = fock(coefs, shells, Z), np.zeros(len(b))
    for l, f, c, virt, gap in excitations(eig, coefs, shells):
        grad -= 2 * f * ((virt.T @ F[l] @ c) / gap) @ probe_elements(l, c, virt, probes)
    return components(coefs, shells, Z).sum(), grad


def optimize(objective, v0, probes, shells):
    """Minimize in coordinates scaled by the static density response."""
    eig, coefs = solve(local_hamiltonian(v0), shells)
    H = np.zeros((probes.shape[1],) * 2)
    for l, f, c, virt, gap in excitations(eig, coefs, shells):
        g = probe_elements(l, c, virt, probes)
        H += 2 * f * g.T @ (g / gap[:, None])
    d = 1 / np.sqrt(np.diag(H))
    val, vec = eigh(H * np.outer(d, d))
    keep = val > 1e-11 * val[-1]
    to_b = d[:, None] * vec[:, keep] / np.sqrt(val[keep])

    def scaled(y):
        value, grad = objective(to_b @ y)
        return value, to_b.T @ grad
    res = minimize(scaled, np.zeros(keep.sum()), jac=True, method="BFGS",
                   options={"gtol": 1e-6, "maxiter": 200})
    assert np.max(np.abs(res.jac)) < 1e-4
    return to_b @ res.x


exponents = 0.7 * 1.35 ** np.arange(15)
exponentials = np.exp(-np.outer(r, exponents))

# ---------- neon: Hartree-Fock ----------
Z, shells = 10, [(0, 0, 2), (0, 1, 2), (1, 0, 6)]
eig_hf, c_hf = hartree_fock(shells, Z, (-Z + (Z - 1) * (1 - np.exp(-2 * r))) / r)
hf = components(c_hf, shells, Z)
E_hf, rho_hf, u_hf = hf.sum(), density(c_hf, shells), radial(c_hf, shells)
assert abs(np.sum(w * rho_hf) - Z) < 1e-8
assert abs(E_hf + hf[0]) < 1e-5

# independent three-dimensional Gaussian-basis calculation
mol = gto.M(atom="Ne 0 0 0", basis="cc-pv5z", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-10
E_gauss = mf.kernel()
dm = mf.make_rdm1()
Ex_gauss = -0.25 * np.einsum("ij,ji", mf.get_k(mol, dm), dm)
assert mf.converged and -1e-6 < E_gauss - E_hf < 1e-3
assert abs(Ex_gauss - hf[3]) < 2e-3

# mixing 1s and 2s leaves the occupied space and all components unchanged
ca, sa = np.cos(0.7), np.sin(0.7)
mixed = [ca * c_hf[0] + sa * c_hf[1], -sa * c_hf[0] + ca * c_hf[1], c_hf[2]]
assert np.max(np.abs(components(mixed, shells, Z) - hf)) < 1e-8

# ---------- neon: optimized local potential ----------
hole = np.zeros_like(r)
for ui, (li, ni, fi) in zip(u_hf, shells):
    for uj, (lj, nj, fj) in zip(u_hf, shells):
        for k, c2 in angular[li, lj]:
            hole -= 0.5 * fi * fj * c2 * ui * uj * (kernel[k] @ (ui * uj)) / w
v0 = -Z / r + (kernel[0] @ rho_hf) / w + hole / rho_hf
shell_steps = np.array([u_hf[0]**2 / rho_hf, u_hf[1]**2 / rho_hf]).T
probes = np.hstack([shell_steps, exponentials])


def neon_objective(b):
    return exx_energy(b, v0, probes, shells, Z)


b_test, shift = np.full(probes.shape[1], 0.1), np.zeros(probes.shape[1])
shift[6] = 1e-3
slope_fd = (neon_objective(b_test + shift)[0]
            - neon_objective(b_test - shift)[0]) / 2e-3
slope = neon_objective(b_test)[1][6]
assert abs(slope_fd - slope) < 1e-6 + 1e-4 * abs(slope)

b_exx = optimize(neon_objective, v0, probes, shells)
v_exx = v0 + probes @ b_exx
eig_x, c_x = solve(local_hamiltonian(v_exx), shells)
exx = components(c_x, shells, Z)
E_exx = exx.sum()
diff = exx - hf
gap_E = E_exx - E_hf
assert 1.6e-3 < gap_E < 1.8e-3
assert abs(E_exx + exx[0]) < 2e-4
assert diff[3] > 1.5 * gap_E

# fewer potential functions must give a nearly equal, not lower, energy
small = np.hstack([shell_steps, exponentials[:, ::2]])
b_small = optimize(lambda b: exx_energy(b, v0, small, shells, Z), v0, small, shells)
E_small = exx_energy(b_small, v0, small, shells, Z)[0]
assert -5e-6 < E_small - E_exx < 1e-4

# local bumps outside the potential basis must not lower the energy noticeably
lowerings = []
for centre in (0.15, 0.4, 1.0):
    bump = 0.05 * np.exp(-((r - centre) / (0.5 * centre)) ** 2)
    Ep, Em = [components(solve(local_hamiltonian(v_exx + s * bump), shells)[1],
                         shells, Z).sum() for s in (1, -1)]
    curvature = Ep + Em - 2 * E_exx
    assert curvature > 0
    lowerings.append(((Ep - Em) / 2) ** 2 / (2 * curvature))
assert max(lowerings) < 3e-5

# second-order estimate of relaxation from the EXX to the HF determinant
F_x = fock(c_x, shells, Z)
singles = -sum(f * np.sum((virt.T @ F_x[l] @ c) ** 2 / gap)
               for l, f, c, virt, gap in excitations(eig_x, c_x, shells))
assert 0.5 < -singles / gap_E < 2.0
outside = sum(f * (1 - sum((c @ d) ** 2 for d, t in zip(c_hf, shells) if t[0] == l))
              for c, (l, n, f) in zip(c_x, shells))
assert outside > 1e-6

# ---------- Kohn-Sham determinant with the Hartree-Fock density ----------


def inversion_objective(b):
    v = v0 + probes @ b
    eig, coefs = solve(local_hamiltonian(v), shells)
    bands = sum(f * eig[l][0][n] for l, n, f in shells)
    error = density(coefs, shells) - rho_hf
    return np.sum(w * v * rho_hf) - bands, -probes.T @ (w * error)


b_inv = optimize(inversion_objective, v0, probes, shells)
c_inv = solve(local_hamiltonian(v0 + probes @ b_inv), shells)[1]
same = components(c_inv, shells, Z) - hf
density_error = np.sum(w * np.abs(density(c_inv, shells) - rho_hf))
assert density_error < 5e-3 and max(abs(same[1]), abs(same[2])) < 2e-4
assert same[0] < 0 and same[3] > -same[0]
assert same.sum() > gap_E - 5e-6

# ---------- helium: one doubly occupied orbital, wrong starting potential ----------
he = [(0, 0, 2)]
v_he = (-2 + 1 - np.exp(-2 * r)) / r
c_he = hartree_fock(he, 2, v_he)[1]
E_he = components(c_he, he, 2).sum()
E_he_start = exx_energy(np.zeros(15), v_he, exponentials, he, 2)[0]
b_he = optimize(lambda b: exx_energy(b, v_he, exponentials, he, 2),
                v_he, exponentials, he)
E_he_exx = exx_energy(b_he, v_he, exponentials, he, 2)[0]
assert E_he_start - E_he > 1e-5
assert abs(E_he_exx - E_he) < 5e-6

# ---------- printed results ----------
eV = physical_constants["Hartree energy in eV"][0]
print(f"Neon nuclear charge and electron number: {Z}")
print(f"Radial basis functions per angular momentum: {n_basis}")
print(f"Functions in the local potential: {probes.shape[1]}")
names = ["kinetic energy T", "nuclear attraction Vne", "Hartree energy J",
         "exchange energy Ex"]
for name, h, e, d in zip(names, hf, exx, diff):
    print(f"Ne {name}: HF {h:.4f} Ha, EXX {e:.4f} Ha, EXX-HF {1e3*d:.2f} mHa")
print(f"Ne total energy: HF {E_hf:.4f} Ha, EXX {E_exx:.4f} Ha")
print(f"Ne total energy difference EXX-HF: {1e3*gap_E:.2f} mHa = {gap_E*eV:.4f} eV")
print(f"Ne exchange difference EXX-HF: {1e3*diff[3]:.2f} mHa = {diff[3]*eV:.4f} eV")
print(f"Ratio of exchange to total difference: {diff[3]/gap_E:.2f}")
print(f"Total potential energy difference EXX-HF: {1e3*diff[1:].sum():.2f} mHa")
print(f"Virial residual E+T: HF {1e3*(E_hf+hf[0]):.4f} mHa, "
      f"EXX {1e3*(E_exx+exx[0]):.4f} mHa")
print(f"Gaussian cc-pV5Z HF check: E {E_gauss:.4f} Ha, Ex {Ex_gauss:.4f} Ha")
for label, eig in (("HF", eig_hf), ("EXX", eig_x)):
    print(f"Ne eigenvalue gap 2p minus 1s, {label}: {eig[1][0][0]-eig[0][0][0]:.2f} Ha")
print(f"EXX electrons outside the HF occupied space: {outside:.2e}")
print(f"Second-order estimate of E_HF-E_EXX: {1e3*singles:.2f} mHa")
print(f"Energy change with {small.shape[1]} potential functions: "
      f"{1e3*(E_small-E_exx):.4f} mHa")
print(f"Largest estimated lowering by a local bump: {1e3*max(lowerings):.4f} mHa")
print("Kohn-Sham determinant at the HF density of neon, minus HF:")
print(f"  kinetic energy: {1e3*same[0]:.2f} mHa")
print(f"  exchange energy: {1e3*same[3]:.2f} mHa")
print(f"  nuclear attraction: {1e3*same[1]:.4f} mHa, Hartree: {1e3*same[2]:.4f} mHa")
print(f"  total energy: {1e3*same.sum():.2f} mHa")
print(f"  integrated absolute density error: {density_error:.1e} electrons")
print(f"He total energy: HF {E_he:.6f} Ha, EXX {E_he_exx:.6f} Ha")
print(f"He starting error of the local potential: {1e3*(E_he_start-E_he):.3f} mHa")
print(f"He difference EXX-HF after optimization: {1e3*(E_he_exx-E_he):.5f} mHa")
print("finished without a failed check")
```

Printed output:

```
Neon nuclear charge and electron number: 10
Radial basis functions per angular momentum: 32
Functions in the local potential: 17
Ne kinetic energy T: HF 128.5471 Ha, EXX 128.5453 Ha, EXX-HF -1.75 mHa
Ne nuclear attraction Vne: HF -311.1332 Ha, EXX -311.1328 Ha, EXX-HF 0.39 mHa
Ne Hartree energy J: HF 66.1473 Ha, EXX 66.1470 Ha, EXX-HF -0.29 mHa
Ne exchange energy Ex: HF -12.1084 Ha, EXX -12.1050 Ha, EXX-HF 3.32 mHa
Ne total energy: HF -128.5471 Ha, EXX -128.5454 Ha
Ne total energy difference EXX-HF: 1.67 mHa = 0.0455 eV
Ne exchange difference EXX-HF: 3.32 mHa = 0.0903 eV
Ratio of exchange to total difference: 1.99
Total potential energy difference EXX-HF: 3.42 mHa
Virial residual E+T: HF -0.0005 mHa, EXX -0.0771 mHa
Gaussian cc-pV5Z HF check: E -128.5468 Ha, Ex -12.1085 Ha
Ne eigenvalue gap 2p minus 1s, HF: 31.92 Ha
Ne eigenvalue gap 2p minus 1s, EXX: 29.97 Ha
EXX electrons outside the HF occupied space: 3.92e-05
Second-order estimate of E_HF-E_EXX: -1.70 mHa
Energy change with 10 potential functions: 0.0070 mHa
Largest estimated lowering by a local bump: 0.0003 mHa
Kohn-Sham determinant at the HF density of neon, minus HF:
  kinetic energy: -1.71 mHa
  exchange energy: 3.32 mHa
  nuclear attraction: 0.0694 mHa, Hartree: -0.0016 mHa
  total energy: 1.67 mHa
  integrated absolute density error: 9.2e-04 electrons
He total energy: HF -2.861680 Ha, EXX -2.861680 Ha
He starting error of the local potential: 0.168 mHa
He difference EXX-HF after optimization: 0.00000 mHa
finished without a failed check
```
